# Why diffuse functions ruin the sparsity of the coefficient density matrix: verification in Python

```python
# Result under test. rho(x,x') = sum phi_mu(x) P^{mu nu} phi_nu(x'), S overlap, Q = S P S.
# Chain, period a, K = pi/a, Gaussian wells (depth V0, exponent gam), one compact Gaussian t
# (exponent alpha) and one diffuse Gaussian d (beta) per site, lowest band filled. Per k:
# sig=<t|t>, y=<t|d>/sig, chi=d-y t, s=<chi|chi>, eps=<t|H|t>/sig, h=<chi|H-eps|chi>,
# v=<chi|H|t>, D=h^2+4v^2 s/sig, psi=t+x chi, x=-2v/(h+sqrt D), sin^2(theta)=(1-h/sqrt D)/2.
# Claims: P^dd(k)=sin^2/s; |delta rho|_HS^2 per cell = 2<sin^2>; tails of P, Q, rho come from
# the cut D<0 on k=K+i kappa, kappa_S < kappa_- < kappa_h (zeros of s, D, h); rates scale as beta.
# Road 1: real-space ring, analytic integrals, diagonalization. Road 2: plane waves, complex k.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, lib
lib.num_threads(1)
bohr = pc['Bohr radius'][0]*1e10
Ha = pc['Hartree energy in eV'][0]
a_A, V0_eV, gam_A, al_A, be_A = 3.5, 30.0, 3.0, 1.5, 0.05
a, V0 = a_A/bohr, V0_eV/Ha
gam, alpha, beta = gam_A*bohr**2, al_A*bohr**2, be_A*bohr**2
K, N, tau = np.pi/a, 240, 1e-4
print(f"model: a={a_A} A, V0={V0_eV} eV, cells={N}, threshold={tau}")
print(f"exponents gamma={gam_A}, alpha={al_A}, beta={be_A} A^-2")

# ---- road 1: real-space ring
ex = (alpha, beta)
S = np.zeros((2*N, 2*N)); H = np.zeros_like(S); cells = np.arange(N)
for i in range(2):
    for j in range(2):
        p = ex[i]+ex[j]; mu = ex[i]*ex[j]/p
        for r in range(-15, 16):
            R = r*a
            ov = (4*ex[i]*ex[j])**0.25/np.sqrt(p)*np.exp(-mu*R*R)
            wells = np.exp(-p*gam/(p+gam)*(ex[j]*R/p-a*np.arange(-40, 41))**2).sum()
            S[2*cells+i, 2*((cells+r) % N)+j] = ov
            H[2*cells+i, 2*((cells+r) % N)+j] = ov*(mu*(1-2*mu*R*R)-V0*np.sqrt(p/(p+gam))*wells)
w, C = eigh(H, S)
P = C[:, :N]@C[:, :N].T
Q = S@P@S
Sinv = np.linalg.inv(S)
Pt = np.zeros_like(P); Pt[0::2, 0::2] = np.linalg.inv(S[0::2, 0::2])
ng = 40; dx = a/ng; xc = (np.arange(ng)-ng//2)*dx
xg = (cells[:, None]*a+xc[None, :]).ravel()
dist = (xg[:, None]-cells[None, :]*a+N*a/2) % (N*a)-N*a/2
Phi = np.zeros((xg.size, 2*N))
for i in range(2):
    Phi[:, i::2] = (2*ex[i]/np.pi)**0.25*np.exp(-ex[i]*dist**2)
rho = Phi[:ng]@P@Phi.T; rho_t = Phi[:ng]@Pt@Phi.T
blocknorm = lambda M: np.sqrt((M.reshape(ng, N, ng)**2).sum(axis=(0, 2)))*dx
blockmax = lambda M: np.abs(M[:2].reshape(2, N, 2)).max(axis=(0, 2))
reach = lambda f: int(np.nonzero(f[:N//2] > tau)[0].max())

# ---- road 2: plane waves
m = np.arange(-16, 16)
Vm = -(V0/a)*np.sqrt(np.pi/gam)*np.exp(-(2*K*(m[:, None]-m[None, :]))**2/(4*gam))
coef = lambda q, e: (2*e/np.pi)**0.25*np.sqrt(np.pi/e/a)*np.exp(-q*q/(4*e))
Hk = lambda k: np.diag((k+2*K*m)**2/2)+Vm
def bloch(k, b):
    q = k+2*K*m; t = coef(q, alpha); d = coef(q, b); Hm = Hk(k)
    sig = t@t; y = t@d/sig; chi = d-y*t; s = chi@chi; eps = t@Hm@t/sig
    h = chi@Hm@chi-eps*s; v = chi@Hm@t
    return dict(t=t, chi=chi, sig=sig, y=y, s=s, eps=eps, h=h, v=v, D=h*h+4*v*v*s/sig)
def rates(b):
    f = lambda key: (lambda kap: bloch(K+1j*kap, b)[key].real)
    top = 0.9*a*b
    kS = brentq(f('s'), 0, top, xtol=1e-14); kh = brentq(f('h'), 0, top, xtol=1e-14)
    assert kS < kh
    return kS, brentq(f('D'), kS, kh, xtol=1e-14), kh, brentq(f('D'), kh, top, xtol=1e-14)

ks = 2*np.pi*cells/(N*a)
sin2 = np.zeros(N); sk = np.zeros(N); et = np.zeros(N); ee = np.zeros(N)
dt = np.zeros(N); da = np.zeros(N); psi = np.zeros((N, ng), complex)
for j, k in enumerate(ks):
    B = bloch(k, beta); sin2[j] = (1-B['h']/np.sqrt(B['D']))/2; sk[j] = B['s']; et[j] = B['eps']
    ew, ev = np.linalg.eigh(Hk(k)); ee[j] = ew[0]; u = ev[:, 0]
    aug = B['t']-2*B['v']/(B['h']+np.sqrt(B['D']))*B['chi']
    dt[j] = 1-(u@B['t'])**2/B['sig']; da[j] = 1-(u@aug)**2/(aug@aug)
    psi[j] = np.exp(1j*np.outer(xc, k+2*K*m))@u/np.sqrt(a)
rho_ex = np.fft.ifft(psi[:, :, None]*psi[:, None, :].conj(), axis=0).real

# diffuse lattice alone: inverse overlap ratio equals -exp(-beta a^2/2)
Sd = np.linalg.inv(S[1::2, 1::2])
assert abs(Sd[0, 26]/Sd[0, 25]/(-np.exp(-beta*a*a/2))-1) < 1e-5
print(f"diffuse lattice alone: rate {np.log(-Sd[0,25]/Sd[0,26])/a_A:.5f} A^-1, beta*a/2={be_A*a_A/2:.5f} A^-1")
# factorization and Hilbert-Schmidt norm
assert np.abs(np.fft.ifft(1/sk).real-Sinv[1, 1::2]).max() < 1e-6
assert np.abs(np.fft.ifft(sin2/sk).real-P[1, 1::2]).max() < 1e-7
hs2 = ((rho-rho_t)**2).sum()*dx*dx
assert abs(hs2/(2*sin2.mean())-1) < 1e-6
assert ee.mean() < w[:N].mean() < et.mean()
print(f"band energy/cell: compact {et.mean()*Ha:.4f}, augmented {w[:N].mean()*Ha:.4f}, exact {ee.mean()*Ha:.4f} eV")
print(f"gap, augmented basis: {(w[N]-w[N-1])*Ha:.3f} eV")
print(f"smallest eigenvalue of S {np.linalg.eigvalsh(S)[0]:.3e}; s(K)={sk[N//2]:.3e}")
print(f"sin theta at K {np.sqrt(sin2[N//2]):.4f}; max over k {np.sqrt(sin2.max()):.4f}")
print(f"P^dd(K)={sin2[N//2]/sk[N//2]:.3f}; (S^-1)^dd(K)={1/sk[N//2]:.1f}")
print(f"HS change of rho per cell {np.sqrt(hs2):.4f}; Frobenius change of P per cell {np.linalg.norm(P-Pt)/np.sqrt(N):.4f}")
print(f"HS distance to exact rho: compact {np.sqrt(2*dt.mean()):.4f}, augmented {np.sqrt(2*da.mean()):.4f}")

# rates and branch-cut integral
kS, km, kh, kp = rates(beta)
assert abs(Sinv[1, 83]/Sinv[1, 81]/(-np.exp(-kS*a))-1) < 1e-5
print(f"kappa_S={kS/bohr:.5f}, kappa_-={km/bohr:.5f} A^-1")
print(f"kappa_h={kh/bohr:.5f}, kappa_+={kp/bohr:.5f} A^-1")
nq = 60; ph = (np.arange(nq)+0.5)*np.pi/nq
kc = (km+kp)/2+(kp-km)/2*np.cos(ph); wc = (kp-km)/2*np.sin(ph)*np.pi/nq
disc = np.zeros((4, nq))
for j, kap in enumerate(kc):
    B = bloch(K+1j*kap, beta)
    sig, y, s, h, v, D = [B[z].real for z in ('sig', 'y', 's', 'h', 'v', 'D')]
    x = -2*v/(h+1j*np.sqrt(-D)); nr = sig+s*x*x
    p0 = (B['t'].sum().real+x*B['chi'].sum().real)/np.sqrt(a)
    disc[:, j] = -2*np.imag([x*x/nr, x*(1-x*y)/nr, (y*sig+x*s)**2/nr, p0*p0/nr])
for n in (20, 40):
    cut = a/(2*np.pi)*(-1)**n*(disc*wc*np.exp(-kc*n*a)).sum(axis=1)
    ring = np.array([P[1, 2*n+1], P[0, 2*n+1], Q[1, 2*n+1], rho[ng//2, n*ng+ng//2]])
    assert np.abs(cut/ring-1).max() < 1e-4
    print(f"n={n}: P^dd={ring[0]:.4e} (cut {cut[0]:.4e}), P^td={ring[1]:.4e}")
    print(f"n={n}: Q_dd={ring[2]:.4e}, rho(0,na)={ring[3]/bohr:.4e} A^-1, S^-1 dd={Sinv[1,2*n+1]:.4e}")
rn, rtn = blocknorm(rho), blocknorm(rho_t)
ren = np.sqrt((rho_ex**2).sum(axis=(1, 2)))*dx
slP = np.log(abs(P[1, 121]/P[1, 123]))/a; slR = np.log(rn[60]/rn[61])/a
assert slP > 1.1*kS and 1.1*kS < slR < 1.1*kp
print(f"local rate at n=60: P^dd {slP/bohr:.5f}, rho block {slR/bohr:.5f} A^-1")
amp = blockmax(P)[20]/rn[20]
assert amp > 20
print(f"n=20: max|P block|={blockmax(P)[20]:.3e}, rho block norm={rn[20]:.3e}, ratio={amp:.0f}")
print(f"range in cells, P: compact {reach(blockmax(Pt))}, augmented {reach(blockmax(P))}")
print(f"range in cells, rho: compact {reach(rtn)}, augmented {reach(rn)}, exact {reach(ren)}")
assert reach(blockmax(P)) > reach(rn) > reach(ren)

# exact band: branch point where bands 1 and 2 meet
def gap2(kap):
    e = np.linalg.eigvals(Hk(K+1j*kap)); e = e[np.argsort(e.real)]
    return ((e[1]-e[0])**2).real
grid = np.linspace(0.02, 1.5, 75); g = np.array([gap2(z) for z in grid])
i0 = int(np.nonzero(g < 0)[0][0]); kex = brentq(gap2, grid[i0-1], grid[i0])
slx = (np.log(abs(rho_ex[3, ng//2, ng//2]/rho_ex[4, ng//2, ng//2]))-0.5*np.log(4/3))/a
assert abs(slx/kex-1) < 0.05 and kex > 10*kp
print(f"exact band: branch-point rate {kex/bohr:.4f}, from rho {slx/bohr:.4f} A^-1")

# two-wave limit for small beta
B = bloch(K, beta); th = B['t']/np.sqrt(B['sig']); Hs = Hk(K)-B['eps']*np.eye(m.size)
cv = np.zeros(m.size); cv[[15, 16]] = 2**-0.5
sv = np.zeros(m.size); sv[[15, 16]] = [-2**-0.5, 2**-0.5]
eta = (cv@th)**2; cp = cv-(cv@th)*th; hc = cp@Hs@cp; hsn = sv@Hs@sv
cS = 2*a_A/np.pi*np.arctan(np.sqrt(1-eta)); ch = 2*a_A/np.pi*np.arctan(np.sqrt(hc/hsn))
print(f"eta={eta:.4f}, h_c/(1-eta)={hc/(1-eta)*Ha:.2f} eV, h_s={hsn*Ha:.2f} eV")
print(f"limit kappa_S/beta={cS:.4f} A, kappa_h/beta={ch:.4f} A")
err = []
for bA in (0.1, 0.05, 0.025, 0.0125):
    r4 = rates(bA*bohr**2); uS, uh = r4[0]/bohr/bA, r4[2]/bohr/bA
    err.append((abs(uS/cS-1), abs(uh/ch-1)))
    print(f"beta={bA} A^-2: kappa_S/beta={uS:.4f}, kappa_-/beta={r4[1]/bohr/bA:.4f}, kappa_h/beta={uh:.4f} A")
err = np.array(err)
assert err[-1].max() < 0.03 and np.all(err[-1] < 0.7*err[-2])

# amplitude is set by the error of the compact function
u = np.linalg.eigh(Hk(K))[1][:, 0]; u = u*np.sign(u@th); dK = coef(K+2*K*m, beta)
def pdd(e):
    Bm = np.array([u+e*(th-u), dK]).T
    return eigh(Bm.T@Hk(K)@Bm, Bm.T@Bm)[1][1, 0]**2
assert pdd(0.0) < 1e-16 and abs(pdd(0.02)/pdd(0.01)/4-1) < 0.05
print(f"P^dd(K) for error fraction 0, 0.01, 0.02: {pdd(0.0):.1e}, {pdd(0.01):.3e}, {pdd(0.02):.3e}")

# ---- RHF ladder of parallel H2 molecules
nm, sp, bond, ref = 16, 3.0, 0.74, 3
atoms = [('H', (j*sp, 0, z*bond/2)) for j in range(nm) for z in (-1, 1)]
mid = np.array([[j*sp/bohr, 0, 0] for j in range(nm)])
out = {}
for bas in ('6-31g', '6-31++g'):
    mol = gto.M(atom=atoms, basis=bas, verbose=0)
    mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-11; mf.conv_tol_grad = 1e-7
    e = mf.kernel(); assert mf.converged
    Sm = mol.intor('int1e_ovlp'); em, Cm = eigh(mf.get_fock(), Sm)
    Pm = Cm[:, :nm]@Cm[:, :nm].T; f = mol.nao//(2*nm)
    U = np.kron(np.eye(nm), np.vstack([np.eye(f), np.eye(f)]))/np.sqrt(2)
    bm = lambda M: np.abs(M.reshape(nm, f, nm, f)[ref]).max(axis=(0, 2))[ref:]
    ao = mol.eval_gto('GTOval', mid); rr = np.abs((ao@Pm@ao.T)[ref, ref:])
    out[bas] = dict(mol=mol, e=e, P=Pm, p=bm(U.T@Pm@U), si=bm(np.linalg.inv(U.T@Sm@U)), r=rr/rr[0],
                    gap=em[nm]-em[nm-1], lam=np.linalg.eigvalsh(U.T@Sm@U)[0],
                    emin=min(mol.bas_exp(i).min() for i in range(mol.nbas)))
fit = lambda f, n0, n1: -np.polyfit(np.arange(n0, n1+1)*sp, np.log(f[n0:n1+1]), 1)[0]
A, Z = out['6-31g'], out['6-31++g']
S12 = gto.intor_cross('int1e_ovlp', A['mol'], Z['mol'])
hsm = np.sqrt((2*nm-2*np.trace(A['P']@S12@Z['P']@S12.T))/nm)
print(f"RHF: {nm} parallel H2, bond {bond} A, spacing {sp} A, reference molecule index {ref}")
for bas, o, n0, n1 in (('6-31G', A, 1, 4), ('6-31++G', Z, 4, 9)):
    o['kP'], o['kS'] = fit(o['p'], n0, n1), fit(o['si'], n0, n1)
    print(f"{bas}: min exponent {o['emin']/bohr**2:.4f} A^-2, gap {o['gap']*Ha:.2f} eV, min eig S_g {o['lam']:.2e}")
    print(f"{bas}: rate P {o['kP']:.4f}, rate S^-1 {o['kS']:.4f} A^-1 (fit n={n0}..{n1})")
    print(f"{bas}: max|P| n=0 {o['p'][0]:.3f}, n=8 {o['p'][8]:.2e}; rho(0,8)/rho(0,0) {o['r'][8]:.2e}")
print(f"energy change per H2 {(Z['e']-A['e'])/nm*Ha:.4f} eV; HS change of rho per H2 {hsm:.4f}")
assert Z['e'] < A['e'] and hsm < 0.1
assert Z['p'][8] > 30*A['p'][8] and Z['kP'] < 0.6*A['kP']
assert 0.7 < Z['kP']/Z['kS'] < 2.0
assert Z['r'][8] < Z['p'][8]/Z['p'][0]
print("tests ok")
```

Output:

```
model: a=3.5 A, V0=30.0 eV, cells=240, threshold=0.0001
exponents gamma=3.0, alpha=1.5, beta=0.05 A^-2
diffuse lattice alone: rate 0.08750 A^-1, beta*a/2=0.08750 A^-1
band energy/cell: compact -15.4982, augmented -15.6202, exact -15.7373 eV
gap, augmented basis: 19.203 eV
smallest eigenvalue of S 2.143e-04; s(K)=2.147e-04
sin theta at K 0.0319; max over k 0.0990
P^dd(K)=4.733; (S^-1)^dd(K)=4658.0
HS change of rho per cell 0.1078; Frobenius change of P per cell 1.1695
HS distance to exact rho: compact 0.1176, augmented 0.0560
kappa_S=0.03596, kappa_-=0.04961 A^-1
kappa_h=0.05080, kappa_+=0.05202 A^-1
n=20: P^dd=2.0398e-02 (cut 2.0398e-02), P^td=3.3999e-03
n=20: Q_dd=-6.4062e-08, rho(0,na)=-5.6385e-05 A^-1, S^-1 dd=2.4143e+01
n=40: P^dd=9.3973e-04 (cut 9.3973e-04), P^td=8.3942e-05
n=40: Q_dd=-1.7097e-09, rho(0,na)=-1.5304e-06 A^-1, S^-1 dd=1.9476e+00
local rate at n=60: P^dd 0.04682, rho block 0.05054 A^-1
n=20: max|P block|=2.040e-02, rho block norm=1.354e-04, ratio=151
range in cells, P: compact 1, augmented 53
range in cells, rho: compact 1, augmented 21, exact 2
exact band: branch-point rate 1.0154, from rho 1.0132 A^-1
eta=0.8943, h_c/(1-eta)=35.69 eV, h_s=16.48 eV
limit kappa_S/beta=0.7005 A, kappa_h/beta=0.9944 A
beta=0.1 A^-2: kappa_S/beta=0.7375, kappa_-/beta=1.0196, kappa_h/beta=1.0377 A
beta=0.05 A^-2: kappa_S/beta=0.7193, kappa_-/beta=0.9923, kappa_h/beta=1.0159 A
beta=0.025 A^-2: kappa_S/beta=0.7099, kappa_-/beta=0.9789, kappa_h/beta=1.0051 A
beta=0.0125 A^-2: kappa_S/beta=0.7053, kappa_-/beta=0.9723, kappa_h/beta=0.9998 A
P^dd(K) for error fraction 0, 0.01, 0.02: 3.1e-27, 2.405e-04, 9.720e-04
RHF: 16 parallel H2, bond 0.74 A, spacing 3.0 A, reference molecule index 3
6-31G: min exponent 0.5759 A^-2, gap 21.12 eV, min eig S_g 3.83e-01
6-31G: rate P 0.9050, rate S^-1 0.6958 A^-1 (fit n=1..4)
6-31G: max|P| n=0 0.214, n=8 1.20e-11; rho(0,8)/rho(0,0) 3.14e-11
6-31++G: min exponent 0.1286 A^-2, gap 17.20 eV, min eig S_g 4.51e-02
6-31++G: rate P 0.1618, rate S^-1 0.1470 A^-1 (fit n=4..9)
6-31++G: max|P| n=0 0.215, n=8 8.98e-05; rho(0,8)/rho(0,0) 1.81e-06
energy change per H2 -0.0017 eV; HS change of rho per H2 0.0104
tests ok
```
